# Why tripodal, not octahedral, low-spin d6 imides keep a triple bond: test program

```python
# Result under test: a linear imide (one sigma, two pi donor orbitals) plus three
# sigma donors L in C3v leaves three metal orbitals for d electrons outside the
# metal-N pi* pair; with five L (octahedral) only one is left. Hence closed-shell
# d6 keeps the pi bonds in C3v and loses them in the octahedron.
# Metal orbitals: s, px, py, pz, dxy, dyz, dz2, dxz, dx2-y2. N lies on +z.
# theta = N-M-L angle. V = metal-donor coupling. Energies in eV, 3d level = 0.
# Bond index = sum of squared density-matrix elements between metal and N.
import numpy as np
from scipy import constants
from scipy.linalg import eigh, null_space, polar
from pyscf import gto
from pyscf.fci import direct_spin1

E_METAL = np.array([4.0, 8.0, 8.0, 8.0, 0.0, 0.0, 0.0, 0.0, 0.0])
E_L, E_N_SIGMA, E_N_PI = -4.0, -5.0, -1.0
L_SPD = (-2.0, -2.0, -3.0)
N_SPD = (-4.0, -4.0, -2.5)
N_PI_PD = (-1.0, -2.5)
RACAH_B, RACAH_C = 0.05, 0.20
SPIN_ORBIT, TEMPERATURE = 0.07, 300.0
MAGIC = np.arccos(-1 / np.sqrt(3))
TETRAHEDRAL = np.arccos(-1 / 3)


def d_factors(n):
    x, y, z = n
    r3 = np.sqrt(3)
    return np.array([r3*x*y, r3*y*z, (3*z*z - 1)/2, r3*x*z, r3*(x*x - y*y)/2])


def sigma_column(n, spd):
    return np.concatenate(([spd[0]], spd[1]*np.array(n), spd[2]*d_factors(n)))


def tripod(theta, tilt=0.0):
    phi = np.arange(3)*2*np.pi/3
    dirs = np.array([np.sin(theta)*np.cos(phi), np.sin(theta)*np.sin(phi),
                     np.cos(theta)*np.ones(3)]).T
    c, s = np.cos(tilt), np.sin(tilt)
    return dirs @ np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]]).T


OCTA = np.array([[0, 0, -1], [1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0]], float)


class Complex:
    def __init__(self, l_dirs, with_sp=True):
        pi_x, pi_y = np.zeros(9), np.zeros(9)
        pi_x[[1, 7]] = N_PI_PD
        pi_y[[2, 5]] = N_PI_PD
        cols = [sigma_column((0, 0, 1), N_SPD), pi_x, pi_y]
        cols += [sigma_column(n, L_SPD) for n in l_dirs]
        self.V = np.array(cols).T
        if not with_sp:
            self.V[:4] = 0
        self.nd = self.V.shape[1]
        e_don = [E_N_SIGMA, E_N_PI, E_N_PI] + [E_L]*len(l_dirs)
        self.H = np.diag(np.concatenate((E_METAL, e_don)))
        self.H[:9, 9:] = self.V
        self.H[9:, :9] = self.V.T
        self.e, self.C = np.linalg.eigh(self.H)

    def index(self, occupied):
        c = self.C[:, occupied]
        p = 2*c @ c.T
        return np.sum(p[:9, 9]**2), np.sum(p[:9, 10:12]**2)

    def index_d(self, n_electrons):
        return self.index(list(range(self.nd + n_electrons//2)))

    def frontier(self):
        ids = np.arange(self.nd, self.nd + 5)
        a1 = ids[np.argmax(self.C[6, ids]**2)]
        rest = [i for i in ids if i != a1]
        return self.e[a1], self.e[rest[0]], self.e[rest[2]]


# Angular factors and signs against overlaps of displaced Gaussian orbitals
def overlap(l_metal, l_donor, n):
    mol = gto.M(atom=[['H1', (0, 0, 0)], ['H2', tuple(3.0*np.array(n))]],
                basis={'H1': [[l_metal, [0.5, 1.0]]], 'H2': [[l_donor, [0.6, 1.0]]]},
                unit='Bohr', verbose=0)
    return mol.intor('int1e_ovlp_sph')[:2*l_metal + 1, 2*l_metal + 1:]


d_axis = overlap(2, 0, (0, 0, 1))[2, 0]
p_axis = overlap(1, 0, (0, 0, 1))[2, 0]
assert d_axis > 0 and p_axis > 0
for n in np.vstack((tripod(MAGIC), tripod(TETRAHEDRAL), OCTA)):
    assert np.allclose(overlap(2, 0, n)[:, 0], d_axis*d_factors(n), atol=1e-9)
    assert np.allclose(overlap(1, 0, n)[:, 0], p_axis*n, atol=1e-9)
s_pi_d, s_pi_p = overlap(2, 1, (0, 0, 1)), overlap(1, 1, (0, 0, 1))
assert s_pi_d[3, 0] > 0 and s_pi_p[0, 0] > 0
assert abs(s_pi_d[0, 0]) + abs(s_pi_d[4, 0]) + abs(s_pi_d[2, 0]) < 1e-10

# Energy bounds on random metal-donor Hamiltonians
rng = np.random.default_rng(4)
for _ in range(100):
    v = rng.normal(size=(9, 6))*2
    em = np.sort(rng.uniform(0, 8, 9))
    h = np.diag(np.concatenate((em, rng.uniform(-6, -1, 6))))
    h[:9, 9:], h[9:, :9] = v, v.T
    lam = np.linalg.eigvalsh(h)[6:9]
    z = null_space(v.T)
    mu = np.linalg.eigvalsh(z.T @ np.diag(em) @ z)
    assert np.all(lam <= mu + 1e-9) and np.all(lam >= em[:3] - 1e-9)

c3v, octa = Complex(tripod(MAGIC)), Complex(OCTA)
free_c3v = 9 - np.linalg.matrix_rank(c3v.V)
free_octa = 9 - np.linalg.matrix_rank(octa.V)
assert (free_c3v, free_octa) == (3, 1)
z = null_space(c3v.V.T)
bounds = np.linalg.eigvalsh(z.T @ np.diag(E_METAL) @ z)
a1, e_low, e_star = c3v.frontier()
assert np.all(c3v.e[6:9] <= bounds + 1e-9) and c3v.e[6] >= -1e-9
assert e_star > bounds[-1] and e_star > max(a1, e_low)

# Octahedral frontier: dxy, then a pair with real N pi character
assert abs(octa.e[8]) < 1e-10 and octa.C[4, 8]**2 > 0.999
n_pi_weight = np.sum(octa.C[10:12, 9:11]**2)/2
assert abs(octa.e[9] - octa.e[10]) < 1e-9 and n_pi_weight > 0.2

# Bond indices and controls
c0, c6 = c3v.index_d(0), c3v.index_d(6)
o0, o2, o6 = octa.index_d(0), octa.index_d(2), octa.index_d(6)
keep_c, keep_o = c6[1]/c0[1], o6[1]/o0[1]
assert keep_c > 3*keep_o and o2[1] > 3*o6[1]
forced = list(range(9)) + [11, 12]
forced_index = octa.index(forced)
forced_cost = 2*(octa.e[11] + octa.e[12] - octa.e[9] - octa.e[10])
assert forced_cost > 0 and forced_index[1] > 3*o6[1]
d_only = Complex(tripod(MAGIC), with_sp=False)
d_only_a1 = d_only.frontier()[0]
d_only_index = d_only.index_d(6)
assert d_only_index[0] < 1e-10 and c6[0] > 0.2 and a1 < d_only_a1
tetra = Complex(tripod(TETRAHEDRAL))
ta1, te, tstar = tetra.frontier()
gap, tetra_gap = e_star - max(a1, e_low), tstar - max(ta1, te)
assert gap > tetra_gap

# d-shell repulsion integrals by quadrature on the sphere
u, wu = np.polynomial.legendre.leggauss(8)
phi = np.arange(16)*2*np.pi/16
points = np.array([(np.sqrt(1-a*a)*np.cos(f), np.sqrt(1-a*a)*np.sin(f), a)
                   for a in u for f in phi])
weights = np.repeat(wu/2, 16)/16
dv = np.array([d_factors(n) for n in points])
pair = 5*np.einsum('a,ai,aj->aij', weights, dv, dv)
cosine = points @ points.T
slater2, slater4 = 49*RACAH_B + 7*RACAH_C, 12.6*RACAH_C
kernel = slater2*(3*cosine**2 - 1)/2 + slater4*(35*cosine**4 - 30*cosine**2 + 3)/8
eri = np.einsum('aij,akl->ijkl', pair, np.einsum('ab,bkl->akl', kernel, pair))
quartets = direct_spin1.kernel(np.zeros((5, 5)), eri, 5, (5, 2), nroots=10)[0]
assert abs(quartets[-1] - quartets[0] - 15*RACAH_B) < 1e-8
assert np.sum(np.abs(quartets - quartets[0]) < 1e-8) == 7


def spin_states(system, scale=1.0):
    ids = slice(system.nd, system.nd + 5)
    rot = polar(system.C[4:9, ids])[0]
    g = np.einsum('ijkl,ip,jq,kr,ls->pqrs', eri, rot, rot, rot, rot, optimize=True)
    h = np.diag(system.e[ids])
    e0, ci = direct_spin1.kernel(h, scale*g, 5, (3, 3))
    e1 = direct_spin1.kernel(h, scale*g, 5, (4, 2))[0]
    e2 = direct_spin1.kernel(h, scale*g, 5, (5, 1))[0]
    occ = np.diag(direct_spin1.make_rdm1(ci, 5, (3, 3)))
    return e1 - e0, e2 - e0, occ


triplet, quintet, occ = spin_states(c3v)
o_triplet, o_quintet, o_occ = spin_states(octa)
assert triplet > 0.01 and quintet > 0.01 and occ[3:].sum() < 1.0
low, high = 1.0, 6.0
assert spin_states(c3v, high)[0] < 1e-7
for _ in range(25):
    mid = (low + high)/2
    if spin_states(c3v, mid)[0] > 1e-7:
        low = mid
    else:
        high = mid

# Other neglected effects: overlap, tilt, spin-orbit coupling, temperature
S = np.eye(15)
S[:9, 9:] = -0.03*c3v.V
S[9:, :9] = S[:9, 9:].T
diag = np.diag(c3v.H)
H_s = c3v.H + (S - np.eye(15))*(diag[:, None] + diag[None, :])/2
e_s = eigh(H_s, S, eigvals_only=True)
tilted = Complex(tripod(MAGIC, np.radians(10)))
tilt_index = tilted.index_d(6)
kT = constants.k*TEMPERATURE/constants.e

print("Inputs, eV: 3d, 4s, 4p levels:", E_METAL[4], E_METAL[0], E_METAL[1])
print("Inputs, eV: L sigma, N sigma, N pi levels:", E_L, E_N_SIGMA, E_N_PI)
print("Inputs, eV: L couplings to s, p, d:", *L_SPD)
print("Inputs, eV: N sigma couplings to s, p, d:", *N_SPD)
print("Inputs, eV: N pi couplings to p, d:", *N_PI_PD)
print("Inputs, eV: Racah B, C:", RACAH_B, RACAH_C)
print(f"Angles theta, degrees: {np.degrees(MAGIC):.2f}, {np.degrees(TETRAHEDRAL):.2f}")
print("Uncoupled metal orbitals, C3v and octahedral:", free_c3v, free_octa)
print("C3v upper bounds, eV:", *[f"{x:.3f}" for x in bounds])
print(f"C3v levels a1, e, e*, eV: {a1:.3f}, {e_low:.3f}, {e_star:.3f}")
print(f"C3v frontier gap, eV: {gap:.3f}")
print("Octahedral d-like levels, eV:", *[f"{abs(x):.3f}" for x in octa.e[8:13]])
print(f"N pi weight in each octahedral pi*: {n_pi_weight:.3f}")
print("Bond indices below: sigma, total pi (dimensionless)")
for label, val in [("C3v d0", c0), ("C3v d6", c6), ("octahedral d0", o0),
                   ("octahedral d2", o2), ("octahedral d6", o6),
                   ("octahedral d6, pi* forced empty", forced_index),
                   ("C3v d6 without 4s,4p", d_only_index),
                   ("C3v d6, 10 degree tilt", tilt_index)]:
    print(f"  {label}: {val[0]:.3f}, {val[1]:.3f}")
print(f"Pi index kept from d0 to d6, C3v: {100*keep_c:.1f} %")
print(f"Pi index kept from d0 to d6, octahedral: {100*keep_o:.1f} %")
print(f"Orbital-energy cost of forced octahedral filling: {forced_cost:.3f} eV")
print(f"C3v a1 level without 4s,4p: {d_only_a1:.3f} eV")
print(f"At tetrahedral angle a1, e, e*, eV: {ta1:.3f}, {te:.3f}, {tstar:.3f}")
print(f"Frontier gap at tetrahedral angle: {tetra_gap:.3f} eV")
print(f"C3v lowest Ms=1, Ms=2 above Ms=0, eV: {triplet:.3f}, {quintet:.3f}")
print(f"Octahedral same differences, eV: {o_triplet:.3f}, {o_quintet:.3f}")
print(f"Electrons in C3v e* pair with repulsion: {occ[3:].sum():.3f}")
print(f"Electrons in octahedral pi* pair with repulsion: {o_occ[1:3].sum():.3f}")
print(f"Repulsion scale that ends the C3v singlet ground state: {low:.3f}")
print(f"C3v frontier gap with overlap 0.03 per eV coupling: {e_s[9]-e_s[8]:.3f} eV")
print(f"C3v frontier gap with 10 degree tilt moving one L directly away from N: {tilted.e[9]-tilted.e[8]:.3f} eV")
print(f"Rough spin-orbit constant: {SPIN_ORBIT:.3f} eV")
print(f"(Spin-orbit constant/spin gap)^2, several times below the triplet admixture: {(SPIN_ORBIT/triplet)**2:.2e}")
print(f"Temperature: {TEMPERATURE:.0f} K; thermal energy: {kT:.4f} eV")
print(f"C3v spin gap divided by thermal energy: {triplet/kT:.1f}")
print("done: every assertion held")
```

Printed output:

```
Inputs, eV: 3d, 4s, 4p levels: 0.0 4.0 8.0
Inputs, eV: L sigma, N sigma, N pi levels: -4.0 -5.0 -1.0
Inputs, eV: L couplings to s, p, d: -2.0 -2.0 -3.0
Inputs, eV: N sigma couplings to s, p, d: -4.0 -4.0 -2.5
Inputs, eV: N pi couplings to p, d: -1.0 -2.5
Inputs, eV: Racah B, C: 0.05 0.2
Angles theta, degrees: 125.26, 109.47
Uncoupled metal orbitals, C3v and octahedral: 3 1
C3v upper bounds, eV: 1.212 2.329 2.329
C3v levels a1, e, e*, eV: 0.552, 0.524, 3.090
C3v frontier gap, eV: 2.539
Octahedral d-like levels, eV: 0.000 1.996 1.996 3.216 3.568
N pi weight in each octahedral pi*: 0.386
Bond indices below: sigma, total pi (dimensionless)
  C3v d0: 0.648, 1.697
  C3v d6: 0.531, 1.215
  octahedral d0: 0.576, 1.916
  octahedral d2: 0.576, 1.916
  octahedral d6: 0.576, 0.087
  octahedral d6, pi* forced empty: 0.459, 1.916
  C3v d6 without 4s,4p: 0.000, 1.055
  C3v d6, 10 degree tilt: 0.532, 1.209
Pi index kept from d0 to d6, C3v: 71.6 %
Pi index kept from d0 to d6, octahedral: 4.5 %
Orbital-energy cost of forced octahedral filling: 5.585 eV
C3v a1 level without 4s,4p: 1.036 eV
At tetrahedral angle a1, e, e*, eV: 1.175, 0.947, 2.707
Frontier gap at tetrahedral angle: 1.532 eV
C3v lowest Ms=1, Ms=2 above Ms=0, eV: 1.778, 3.109
Octahedral same differences, eV: 0.717, 1.041
Electrons in C3v e* pair with repulsion: 0.041
Electrons in octahedral pi* pair with repulsion: 3.968
Repulsion scale that ends the C3v singlet ground state: 2.732
C3v frontier gap with overlap 0.03 per eV coupling: 3.027 eV
C3v frontier gap with 10 degree tilt moving one L directly away from N: 2.193 eV
Rough spin-orbit constant: 0.070 eV
(Spin-orbit constant/spin gap)^2, several times below the triplet admixture: 1.55e-03
Temperature: 300 K; thermal energy: 0.0259 eV
C3v spin gap divided by thermal energy: 68.8
done: every assertion held
```
